**Algebraic GW narrowing versus the exponential Kondo scale**

The program compares the quasiparticle weight Z of the symmetric Anderson impurity in GW and in the model itself, with U the interaction and Δ the hybridization half-width. For one-shot GW it asserts that the bubble formula agrees with quadrature, that the slope of the self-energy agrees between the imaginary and real axes, and that Z approaches its strong-coupling form. For self-consistent GW it asserts that the peak height stays at 1/(πΔ) and that Z falls at large U with the power p = 2a/(1−2a), where a is the exponent of the scaling solution. The output gives 0.3050 for the last decade of U, against a predicted 0.3051. A numerical renormalization group calculation supplies Z for the model; it is asserted to agree with the noninteracting limit, with second-order perturbation theory and with the Kondo formula containing exp(−πU/8Δ). At U = 20Δ the self-consistent GW weight is 0.512 and the renormalization-group weight is 0.0017, a ratio of about 300.

## Verification by program

```python
"""
Symmetric Anderson impurity at T = 0, wide flat band, spin-restricted.
Result under test: the central GW peak narrows as a power of U (one-shot GW:
power 1/2 with a logarithm; self-consistent GW: power p = 2a/(1-2a)), while the
true quasiparticle width falls as exp(-pi U / (8 Delta)).

Delta : hybridization half-width, the unit of energy in the GW part
U     : interaction, entering as (U/2)(n-1)^2
Z     : quasiparticle weight; Z*Delta is the quasiparticle width
chi   : density bubble per spin;  W = U/(1 + 2 U chi)
A, B, S : positive spectra of G, of the screening part of W, and of Sigma
a     : exponent in G(tau) ~ tau^(-2a) between the peak width and U
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi


# ---------- one-shot GW on the imaginary axis ----------
def bubble(nu):
    return 2 * np.log1p(nu) / (pi * nu * (nu + 2))


def one_shot_inverse_z(U):
    y = np.linspace(-40.0, 60.0, 40001)
    nu = np.exp(y)
    W = U / (1 + 2 * U * bubble(nu))
    integral = np.sum(W * nu / (nu + 1) ** 2) * (y[1] - y[0])
    return 1 - U / (1 + 2 * U / pi) / pi + integral / pi


def free_g(w):
    return np.sign(w) / (abs(w) + 1)


nu_test = 1.7
bubble_quad = sum(
    quad(lambda w: free_g(w) * free_g(w + nu_test) / (2 * pi), lo, hi)[0]
    for lo, hi in ((-np.inf, -nu_test), (-nu_test, 0), (0, np.inf)))
assert abs(bubble_quad - bubble(nu_test)) < 1e-7

u_small = 0.01
second_order_gw = (one_shot_inverse_z(pi * u_small)
                   + one_shot_inverse_z(-pi * u_small) - 2) / (2 * u_small**2)
second_order_true = 3 - pi**2 / 4
assert abs(second_order_gw / (2 * second_order_true) - 1) < 0.01


def plasmon(U):
    wp = np.sqrt(U)
    for _ in range(200):
        wp = np.sqrt(4 * U / pi * np.log(wp))
    return wp


asymptotic_ratio = {}
for U in (1e6, 1e12):
    wp = plasmon(U)
    asymptotic_ratio[U] = one_shot_inverse_z(U) / (U / (2 * wp))
    assert abs(asymptotic_ratio[U] - 1) < 1 / np.log(wp)
assert abs(asymptotic_ratio[1e12] - 1) < abs(asymptotic_ratio[1e6] - 1)

# ---------- GW on the real axis, logarithmic grid ----------
PER_OCTAVE = 8
STEP = np.log(2) / PER_OCTAVE
N = 373
x = 1e-5 * np.exp(STEP * np.arange(N))
nodes = np.concatenate(([0.0], x))

# Kramers-Kronig integrals, exact for piecewise linear spectra
r = nodes[None, :] / x[:, None]
log_distance = np.where(r < 0.5, np.log1p(-np.minimum(r, 0.5)),
                        np.log(np.abs(r - 1) + (r == 1)))
k_even = x[:, None] * ((r - 1) * log_distance + (r + 1) * np.log1p(r) - 2 * r)
k_odd = x[:, None] * ((r - 1) * log_distance - (r + 1) * np.log1p(r))
KK_BOSON = -np.diff(k_even, axis=1) / np.diff(nodes)
KK_FERMION = np.diff(k_odd, axis=1) / np.diff(nodes)

# convolution over 0 < e < w, folded at w/2, which is itself a grid point
row, col = np.indices((N, N))
left = np.concatenate(([x[0]], np.diff(x) / 2))
right = np.concatenate((np.diff(x) / 2, [0.0]))
weights = (left[None, :] * (col <= row - PER_OCTAVE)
           + right[None, :] * (col < row - PER_OCTAVE))
target = np.where(col <= row - PER_OCTAVE, x[row] - x[col], x[row])
index = np.clip(np.searchsorted(x, target) - 1, 0, N - 2)
fraction = (target - x[index]) / (x[index + 1] - x[index])


def folded(f):
    return weights * (f[index] * (1 - fraction) + f[index + 1] * fraction)


def repair_bottom(f):
    f[:PER_OCTAVE] = f[PER_OCTAVE] * x[:PER_OCTAVE] / x[PER_OCTAVE]
    return f


def slopes(f):
    return np.diff(np.concatenate(([0.0], f)))


def electron_spectrum(S):
    gamma = 1 + pi * S
    return gamma / pi / ((x - KK_FERMION @ slopes(S)) ** 2 + gamma**2)


def self_energy_spectrum(A, U):
    fold_A = folded(A)
    rho = repair_bottom(2 * fold_A @ A)
    chi = KK_BOSON @ slopes(rho) + 1j * pi * rho
    B = 2 * U**2 * rho / np.abs(1 + 2 * U * chi) ** 2
    return repair_bottom(folded(B) @ A + fold_A @ B)


def inverse_z(S):
    return 1 + 2 * STEP * np.sum(S / x)


def half_width(A):
    k = np.argmax(pi * A < 0.5)
    t = (pi * A[k - 1] - 0.5) / (pi * A[k - 1] - pi * A[k])
    return x[k - 1] * np.exp(STEP * t)


free_A = electron_spectrum(np.zeros(N))
for U in (20.0, 1e4):
    real_axis = inverse_z(self_energy_spectrum(free_A, U))
    assert abs(real_axis / one_shot_inverse_z(U) - 1) < 0.02

U_compare = [2.0, 8.0, 12.0, 16.0, 20.0]
U_large = [1e2, 1e3, 1e4, 1e5, 1e6]
z_sc, width_sc, height_sc, norm_sc = {}, {}, {}, {}
S = np.zeros(N)
for U in U_compare + U_large:
    for iteration in range(600):
        new_S = self_energy_spectrum(electron_spectrum(S), U)
        change = np.max(np.abs(new_S - S) / (1 + pi * new_S))
        S = 0.5 * (S + new_S)
        if change < 1e-6:
            break
    assert change < 1e-6
    A = electron_spectrum(S)
    z_sc[U] = 1 / inverse_z(S)
    width_sc[U] = half_width(A)
    height_sc[U] = pi * A[0]
    norm_sc[U] = 2 * STEP * np.sum(A * x)
    assert abs(norm_sc[U] - 1) < 0.02
    assert abs(height_sc[U] - 1) < 0.01

a = brentq(lambda s: 2 * (1 - 2 * s) * np.tan(pi * s) * np.tan(2 * pi * s)
           - (1 - 4 * s), 0.05, 0.2)
p = 2 * a / (1 - 2 * a)


def local_power(z, U1, U2):
    return -np.log(z[U2] / z[U1]) / np.log(U2 / U1)


powers_sc = [local_power(z_sc, U1, U2) for U1, U2 in zip(U_large, U_large[1:])]
assert abs(powers_sc[-1] - p) < 0.04
assert max(powers_sc) < 0.6
middle = np.sqrt(width_sc[1e6] * 1e6)
spectrum_power = np.interp(np.log(middle), np.log(x),
                           np.gradient(np.log(A), np.log(x)))
assert abs(spectrum_power - (2 * a - 1)) < 0.06

# ---------- numerical renormalization group ----------
UP, DOWN = (1, 0), (0, 1)
SITE_STATES = [(0, 0), UP, DOWN, (1, 1)]
HOP_SIGNS = [(UP, (0, 0), 1), (UP, DOWN, -1), (DOWN, (0, 0), 1), (DOWN, UP, 1)]
RAISE_SIGNS = [(UP, (0, 0), 1), (UP, DOWN, 1), (DOWN, (0, 0), 1), (DOWN, UP, -1)]


def plus(k, s):
    return (k[0] + s[0], k[1] + s[1])


def minus(k, s):
    return (k[0] - s[0], k[1] - s[1])


def impurity(U):
    levels = {(0, 0): np.array([U / 2]), UP: np.array([0.0]),
              DOWN: np.array([0.0]), (1, 1): np.array([U / 2])}
    one = np.ones((1, 1))
    raising = {(UP, (0, 0)): one, (DOWN, (0, 0)): one,
               (UP, DOWN): one, (DOWN, UP): -one}
    return levels, raising


def add_site(levels, raising, hop, keep):
    """Couple one more site; blocks are labelled by (N_up, N_down)."""
    solved = {}
    for key in {plus(k, s) for k in levels for s in SITE_STATES}:
        pieces, diagonal, start = {}, [], 0
        for s in SITE_STATES:
            old = minus(key, s)
            if old in levels:
                size = len(levels[old])
                pieces[s] = slice(start, start + size)
                diagonal.append(levels[old])
                start += size
        h = np.diag(np.concatenate(diagonal))
        for spin, s, sign in HOP_SIGNS:
            upper = plus(s, spin)
            if s in pieces and upper in pieces:
                block = sign * hop * raising[(spin, minus(key, upper))]
                h[pieces[s], pieces[upper]] = block
                h[pieces[upper], pieces[s]] = block.T
        energy, vectors = np.linalg.eigh(h)
        solved[key] = (energy, vectors, pieces)
    everything = np.sort(np.concatenate([v[0] for v in solved.values()]))
    ground = everything[0]
    cut = everything[min(keep, len(everything)) - 1]
    cut += 1e-6 * (cut - ground)
    new_levels, kept = {}, {}
    for key, (energy, vectors, pieces) in solved.items():
        count = int(np.sum(energy <= cut))
        if count:
            new_levels[key] = energy[:count] - ground
            kept[key] = (vectors[:, :count], pieces)
    new_raising = {}
    for key, (vectors, pieces) in kept.items():
        for spin in (UP, DOWN):
            final = plus(key, spin)
            if final not in kept:
                continue
            final_vectors, final_pieces = kept[final]
            m = np.zeros((final_vectors.shape[1], vectors.shape[1]))
            for sp, s, sign in RAISE_SIGNS:
                if sp == spin and s in pieces and plus(s, spin) in final_pieces:
                    m += sign * (final_vectors[final_pieces[plus(s, spin)]].T
                                 @ vectors[pieces[s]])
            new_raising[(spin, key)] = m
    return new_levels, new_raising


def nrg_z(U_over_delta, delta=1e-3, lam=4.0, keep=250):
    """Z from the lowest one-particle excitation; half bandwidth is 1."""
    correction = 0.5 * (lam + 1) / (lam - 1) * np.log(lam)
    V = np.sqrt(2 * delta / pi * correction)
    n = np.arange(60)
    chain = (0.5 * (1 + 1 / lam) * lam ** (-n / 2) * (1 - lam ** (-n - 1))
             / np.sqrt((1 - lam ** (-2 * n - 1)) * (1 - lam ** (-2 * n - 3))))
    hops = np.concatenate(([V], chain))
    levels, raising = impurity(U_over_delta * delta)
    for orbitals in range(2, 50):
        levels, raising = add_site(levels, raising, hops[orbitals - 2], keep)
        if orbitals % 2 or orbitals < 6:
            continue
        half = (orbitals // 2, orbitals // 2)
        E = levels[plus(half, UP)][0] - levels[half][0]
        g = 1 / E
        for t in hops[1:orbitals - 1][::-1]:
            g = 1 / (E - t**2 * g)
        z = E / (V**2 * g)
        if z > 0 and E < 0.05 * z * delta:
            return z
    raise AssertionError("strong-coupling regime not reached")


v_test = 0.01
two_site, _ = add_site(*impurity(1.0), v_test, 100)
exchange = two_site[(2, 0)][0] - two_site[(1, 1)][0]
assert abs(exchange / (8 * v_test**2) - 1) < 0.01

z_free = nrg_z(0.0)
assert abs(z_free - 1) < 0.02
z_nrg = {U: nrg_z(U) for U in U_compare}
assert abs(1 / z_nrg[2.0] - 1 - second_order_true * (2 / pi) ** 2) < 0.04


def kondo_z(U):
    return 4 / pi * np.sqrt(U / 2) * np.exp(-pi * U / 8 + pi / (2 * U))


for U in U_compare[1:]:
    assert abs(z_nrg[U] / kondo_z(U) - 1) < 0.08
exponential_rate = -(np.log(z_nrg[20.0] / z_nrg[16.0])
                     - 0.5 * np.log(20 / 16)) / 4
assert abs(exponential_rate / (pi / 8) - 1) < 0.04
power_nrg_low = local_power(z_nrg, 8.0, 12.0)
power_nrg_high = local_power(z_nrg, 16.0, 20.0)
power_sc_low = local_power(z_sc, 8.0, 12.0)
power_sc_high = local_power(z_sc, 16.0, 20.0)
assert power_nrg_high > 1.5 * power_nrg_low
assert max(power_sc_low, power_sc_high) < 0.6

# ---------- printed numbers ----------
print("Energies in units of Delta; Z and exponents are dimensionless")
print(f"chi0 at nu=1.7: quadrature {bubble_quad:.6f}, formula {bubble(1.7):.6f} 1/Delta")
print(f"2nd-order coefficient of 1/Z: GW {second_order_gw:.4f}, true {second_order_true:.4f}")
for U in U_compare:
    print(f"U={U:.0f}: Z NRG {z_nrg[U]:.5f}, G0W0 {1/one_shot_inverse_z(U):.4f}, "
          f"scGW {z_sc[U]:.4f}")
for U in U_compare:
    print(f"U={U:.0f}: scGW half-width {width_sc[U]:.4f} Delta, pi*Delta*A(0) {height_sc[U]:.4f}")
for U in U_compare[1:]:
    print(f"U={U:.0f}: Kondo formula Z {kondo_z(U):.5f}, NRG/formula {z_nrg[U]/kondo_z(U):.3f}")
print(f"NRG check at U=0: Z {z_free:.4f}")
print(f"Two-site exchange / (8V^2/U): {exchange/(8*v_test**2):.4f}")
print(f"NRG exponential rate {exponential_rate:.4f}, pi/8 = {pi/8:.4f} per Delta")
print(f"-dlnZ/dlnU, U=8-12: NRG {power_nrg_low:.2f}, scGW {power_sc_low:.3f}")
print(f"-dlnZ/dlnU, U=16-20: NRG {power_nrg_high:.2f}, scGW {power_sc_high:.3f}")
for U in U_large:
    print(f"U={U:.0e}: Z G0W0 {1/one_shot_inverse_z(U):.5f}, scGW {z_sc[U]:.5f}, "
          f"scGW half-width {width_sc[U]:.5f} Delta")
for U1, U2, q in zip(U_large, U_large[1:], powers_sc):
    q0 = np.log(one_shot_inverse_z(U2) / one_shot_inverse_z(U1)) / np.log(U2 / U1)
    print(f"-dlnZ/dlnU, U={U1:.0e} to {U2:.0e}: scGW {q:.4f}, G0W0 {q0:.4f}")
print(f"Scaling solution: a = {a:.5f}, predicted p = {p:.4f}")
print(f"Slope of ln A at U=1e6: found {spectrum_power:.4f}, predicted {2*a-1:.4f}")
for U, ratio in asymptotic_ratio.items():
    print(f"G0W0 U={U:.0e}: omega_p {plasmon(U):.4e} Delta, (1/Z)/(U/2omega_p) {ratio:.4f}")
print(f"Z ratio scGW/NRG at U=20: {z_sc[20.0]/z_nrg[20.0]:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Energies in units of Delta; Z and exponents are dimensionless
chi0 at nu=1.7: quadrature 0.100528, formula 0.100528 1/Delta
2nd-order coefficient of 1/Z: GW 1.0658, true 0.5326
U=2: Z NRG 0.81943, G0W0 0.8730, scGW 0.8783
U=8: Z NRG 0.13494, G0W0 0.6300, scGW 0.6580
U=12: Z NRG 0.03248, G0W0 0.5561, scGW 0.5908
U=16: Z NRG 0.00756, G0W0 0.5068, scGW 0.5454
U=20: Z NRG 0.00173, G0W0 0.4709, scGW 0.5119
U=2: scGW half-width 0.8988 Delta, pi*Delta*A(0) 1.0000
U=8: scGW half-width 0.6787 Delta, pi*Delta*A(0) 1.0000
U=12: scGW half-width 0.6097 Delta, pi*Delta*A(0) 1.0000
U=16: scGW half-width 0.5631 Delta, pi*Delta*A(0) 1.0000
U=20: scGW half-width 0.5287 Delta, pi*Delta*A(0) 1.0000
U=8: Kondo formula Z 0.13392, NRG/formula 1.008
U=12: Kondo formula Z 0.03194, NRG/formula 1.017
U=16: Kondo formula Z 0.00742, NRG/formula 1.019
U=20: Kondo formula Z 0.00169, NRG/formula 1.021
NRG check at U=0: Z 1.0001
Two-site exchange / (8V^2/U): 0.9984
NRG exponential rate 0.3972, pi/8 = 0.3927 per Delta
-dlnZ/dlnU, U=8-12: NRG 3.51, scGW 0.266
-dlnZ/dlnU, U=16-20: NRG 6.62, scGW 0.284
U=1e+02: Z G0W0 0.26986, scGW 0.31802, scGW half-width 0.32851 Delta
U=1e+03: Z G0W0 0.11415, scGW 0.15810, scGW half-width 0.16333 Delta
U=1e+04: Z G0W0 0.04468, scGW 0.07836, scGW half-width 0.08096 Delta
U=1e+05: Z G0W0 0.01647, scGW 0.03883, scGW half-width 0.04011 Delta
U=1e+06: Z G0W0 0.00584, scGW 0.01924, scGW half-width 0.01988 Delta
-dlnZ/dlnU, U=1e+02 to 1e+03: scGW 0.3035, G0W0 0.3737
-dlnZ/dlnU, U=1e+03 to 1e+04: scGW 0.3048, G0W0 0.4073
-dlnZ/dlnU, U=1e+04 to 1e+05: scGW 0.3050, G0W0 0.4335
-dlnZ/dlnU, U=1e+05 to 1e+06: scGW 0.3050, G0W0 0.4505
Scaling solution: a = 0.11690, predicted p = 0.3051
Slope of ln A at U=1e6: found -0.7673, predicted -0.7662
G0W0 U=1e+06: omega_p 3.2060e+03 Delta, (1/Z)/(U/2omega_p) 1.0986
G0W0 U=1e+12: omega_p 4.4137e+06 Delta, (1/Z)/(U/2omega_p) 1.0392
Z ratio scGW/NRG at U=20: 296.7
ALL CHECKS PASSED
```
